\section*{Two-terminal resistance of a square Hall plate by duality, part 2}

A uniform, isotropic, ohmic sheet fills the square $0<x<L$, $0<y<L$ in a magnetic field $B$ along $+z$. Ideal electrodes cover $x=0$ (potential $V>0$) and $x=L$ (potential zero); $y=0,L$ are free edges. A current $I$ flows; $R=V/I$ is sought. With $\mathbf J$ the current per unit width and resistivities in ohms,
\begin{equation}
E_x=\rho_{xx}J_x+\rho_{xy}J_y,\qquad
E_y=-\rho_{xy}J_x+\rho_{xx}J_y,\qquad \rho_{xx}>0 .
\label{law}
\end{equation}
Also $\nabla\cdot\mathbf J=0$, $\mathbf E=-\nabla\phi$, $E_y=0$ on electrodes, $J_y=0$ on free edges. Thus $\mathbf E=\rho\mathbf J$, $\rho=\rho_{xx}-\rho_{xy}\varepsilon$, where $\varepsilon$ turns vectors $90^\circ$ counterclockwise, and
\begin{equation}
\rho\rho^T=\Delta,\qquad \Delta=\rho_{xx}^2+\rho_{xy}^2,\qquad
\rho^{-1}=\frac{\rho^T}{\Delta}.
\label{inverse}
\end{equation}
\begin{equation}
E_x+iE_y=(\rho_{xx}-i\rho_{xy})(J_x+iJ_y)
=\sqrt{\Delta}\,e^{-i\theta}(J_x+iJ_y),\qquad
\tan\theta=\frac{\rho_{xy}}{\rho_{xx}} .
\label{turn}
\end{equation}
In the Drude model $\rho_{xx}=1/(ne\mu)$ and $\rho_{xy}=B/(ne)$, with electron density $n$, charge $-e$, mobility $\mu$.

Each $V$ has exactly one solution, $F=E_x-iE_y$:
\begin{equation}
F=C\,h^{-\theta/\pi},\qquad
h=\frac{(\zeta-c_1)(\zeta-c_3)}{(\zeta-c_2)(\zeta-c_4)},\qquad C>0,
\label{solution}
\end{equation}
where $\zeta$ maps the square onto the upper half-plane and its corners to real $c_k$; $h$ is independent of $\theta$. Inside, the direction of $\mathbf J$ lies between $0$ and $\theta$. At distance $r$ from a corner,
\begin{equation}
|\mathbf E|\propto r^{-\beta},\qquad \beta=\frac{2\theta}{\pi}
\qquad\text{near }(0,0)\text{ and }(L,L).
\label{corner}
\end{equation}
These corners are hot for $\rho_{xy}>0$. The power is $VI=\rho_{xx}\int|\mathbf J|^2dA$. Uniqueness used, for the difference $\delta$ of two solutions with equal $V$ (outward normal $\mathbf n$),
\begin{equation}
\int\delta\mathbf E\cdot\delta\mathbf J\,dA
=-\int\nabla\cdot(\delta\phi\,\delta\mathbf J)\,dA
=-\oint\delta\phi\,\delta\mathbf J\cdot\mathbf n\,dl=0 .
\label{unique}
\end{equation}
The dual fields are
\begin{equation}
\mathbf E'=\kappa\,\varepsilon\mathbf J=\kappa(-J_y,J_x),\qquad
\mathbf J'=\frac1\kappa\,\varepsilon\mathbf E=\frac1\kappa(-E_y,E_x).
\label{dual}
\end{equation}
Since $\rho^{-1}$ commutes with $\varepsilon$,
\begin{equation}
\mathbf E'=\kappa\,\varepsilon\rho^{-1}\mathbf E
=\kappa^2\,\varepsilon\rho^{-1}\varepsilon^{-1}\mathbf J'
=\kappa^2\rho^{-1}\mathbf J'
=\frac{\kappa^2}{\Delta}\,\rho^T\mathbf J' .
\label{dualrho}
\end{equation}
With $\kappa=\sqrt{\Delta}$ they solve a conduction problem with resistivity $\rho^T$, electrodes on $y=0,L$ and free edges $x=0,L$. Its voltage is $V'=\kappa I$, its current $I'=V/\kappa$, its resistance $R'=\kappa^2/R$.

\subsection*{(e) Use the symmetry of the square to find $R$}

\textit{Reflect the dual problem in the diagonal $y=x$. Compare the outcome with the original problem and obtain the resistance.}

\textbf{Solution.} The reflection exchanges the coordinates of each point and the components of each vector:
\begin{equation}
E''_x(x,y)=E'_y(y,x),\qquad E''_y(x,y)=E'_x(y,x),
\label{reflect}
\end{equation}
and likewise for $\mathbf J''$. The sum $\partial_xJ''_x+\partial_yJ''_y$ at $(x,y)$ is the divergence of $\mathbf J'$ at $(y,x)$, with its two terms in exchanged order, and vanishes. The curl of $\mathbf E''$ is minus that of $\mathbf E'$ at the reflected point, and vanishes too.

The dual law $\mathbf E'=\rho^T\mathbf J'$ reads $E'_x=\rho_{xx}J'_x-\rho_{xy}J'_y$ and $E'_y=\rho_{xy}J'_x+\rho_{xx}J'_y$. Evaluated at $(y,x)$ and renamed by (\ref{reflect}), it becomes
\begin{equation}
E''_x=\rho_{xx}J''_x+\rho_{xy}J''_y,\qquad
E''_y=-\rho_{xy}J''_x+\rho_{xx}J''_y .
\end{equation}
This is the original law. A reflection reverses the sense of rotation, and so undoes the change of sign of $\rho_{xy}$ that the duality had brought.

The boundary conditions are restored as well. On $x=0$, $E''_y(0,y)=E'_x(y,0)=0$, because the bottom side is a dual electrode. On $y=0$, $J''_y(x,0)=J'_x(0,x)=0$, because the left side is a dual free edge. The sides $x=L$ and $y=L$ follow in the same way. This step requires the sides to be equal in length. Voltage and current keep their values, $V''=V'$ and $I''=I'$.

The reflected dual fields hence solve the original problem, at the voltage $V'$. By uniqueness and linearity their resistance is $R$. But it is also $R'=\kappa^2/R$, so $R^2=\kappa^2$. Since $VI=\rho_{xx}\int|\mathbf J|^2dA>0$, the resistance is positive, and
\begin{equation}
\boxed{\,R=\sqrt{\rho_{xx}^2+\rho_{xy}^2}\,}
\label{result}
\end{equation}

Without a Hall effect $R=\rho_{xx}$, the resistance per square. As $\rho_{xx}\to0$ at fixed $\rho_{xy}$, $R\to|\rho_{xy}|$. This is the two-terminal value on a quantized Hall plateau, reached here as a limit, because uniqueness was shown for $\rho_{xx}>0$. The power $I^2|\rho_{xy}|$ stays finite in the limit although the local dissipation coefficient tends to zero; $\int|\mathbf J|^2dA=I^2R/\rho_{xx}$ grows without bound to compensate.

A direct numerical solution gives an independent check. Finite elements were applied to the field equations and boundary conditions, without use of (\ref{result}). For $\rho_{xy}/\rho_{xx}=0.5$, $1.8$ and $2.5$ they gave $R/\rho_{xx}=1.1181$, $2.0592$ and $2.6927$. The formula gives $1.1180$, $2.0591$ and $2.6926$.

\subsection*{(f) Find the direction of the current on the diagonal}

\textit{Uniqueness identifies whole fields, and not just resistances. Obtain the local relation this implies.}

\textbf{Solution.} By (\ref{result}), $V''=\kappa I=RI=V$. The reflected dual field has the same voltage as the original, so the two are equal at every point. Inserting (\ref{dual}) into (\ref{reflect}) gives
\begin{equation}
E_x(x,y)=\kappa J_x(y,x),\qquad E_y(x,y)=-\kappa J_y(y,x).
\label{local}
\end{equation}
On the diagonal $y=x$ both sides refer to the same point. If the current there makes an angle $\alpha$ with the $x$ axis, (\ref{local}) says that the field makes the angle $-\alpha$. By (\ref{turn}) the field angle is also $\alpha-\theta$. Thus $2\alpha=\theta$ up to a multiple of $2\pi$. As the direction of $\mathbf J$ lies between $0$ and $\theta$,
\begin{equation}
\alpha=\frac\theta2 .
\end{equation}
The square shares the Hall angle equally: along this diagonal the current is turned by half of it one way and the field by half of it the other way. A long bar instead keeps the current straight far from its ends and turns the field, while a wide, short strip does the reverse.

For $\rho_{xy}/\rho_{xx}=1.8$, where $\theta=60.95^\circ$, the numerical solution has the current at $30.48^\circ$ and the field at $-30.46^\circ$ in the centre. Over the inner region $0.15<x/L,\,y/L<0.85$ the largest departure from (\ref{local}) is $7.5\times10^{-4}$ of $V/L$. The field near the hot corner follows a fitted power $-0.6770$ of the distance, against $-\beta=-0.6772$ from (\ref{corner}).

\subsection*{(g) See what remains for rectangles and anisotropic sheets}

\textit{Repeat the argument for a rectangle of length $\ell$ between the electrodes and width $w$, and for a square with unequal $\rho_{xx}$ and $\rho_{yy}$.}

\textbf{Solution.} In a rectangle the dual fields are formed as before, and $R'=\kappa^2/R$ still holds. The reflected dual problem, however, has length $w$ and width $\ell$. A uniform change of scale leaves a sheet resistance unchanged, because $V$ and $I$ both acquire one factor of length. So $R$ depends on $\ell/w$ alone, and
\begin{equation}
R\!\left(\frac{\ell}{w}\right)R\!\left(\frac{w}{\ell}\right)
=\rho_{xx}^2+\rho_{xy}^2 .
\label{rectangle}
\end{equation}
Duality fixes a product of two resistances; for $\ell=w$ the two are the same. For a very short, wide strip the electrodes suppress $E_y$ nearly everywhere, and (\ref{inverse}) gives $J_x=\rho_{xx}E_x/\Delta$. Hence $R\approx(\Delta/\rho_{xx})\,\ell/w$. Equation (\ref{rectangle}) then gives $\rho_{xx}\ell/w$ for a very long bar at leading order, as it should.

For the second case let $\rho$ have diagonal elements $\rho_{xx}$, $\rho_{yy}$ and off-diagonal elements $\rho_{xy}$, $-\rho_{xy}$. Multiplication of the matrices gives
\begin{equation}
\varepsilon\rho^{-1}\varepsilon^{-1}=\frac{\rho^T}{\det\rho},\qquad
\det\rho=\rho_{xx}\rho_{yy}+\rho_{xy}^2 ,
\end{equation}
which replaces the commutation used in (\ref{dualrho}). With $\kappa^2=\det\rho$ the dual resistivity is again $\rho^T$. The reflection restores the sign of $\rho_{xy}$, but it exchanges $\rho_{xx}$ and $\rho_{yy}$. What follows is that the resistances of the square for current along $x$ and along $y$ have the product $\rho_{xx}\rho_{yy}+\rho_{xy}^2$. Duality alone fixes neither separately, and (\ref{result}) fails in general.

\subsection*{(h) Apply the result to a gallium nitride electron gas}

\textit{An AlGaN/GaN heterostructure has electron density $10^{13}$ cm$^{-2}$ and mobility $2000$ cm$^2$/Vs at $300$ K. Find the resistance of a square of side $100$ $\mu$m at $9$ T, and show how the mobility follows from two-terminal data.}

\textbf{Solution.} In the Drude model $\rho_{xy}=\mu B\rho_{xx}$, with $\rho_{xx}$ independent of $B$. Equation (\ref{result}) becomes
\begin{equation}
\frac{R(B)}{R(0)}=\sqrt{1+(\mu B)^2},\qquad
\mu=\frac1B\sqrt{\left[\frac{R(B)}{R(0)}\right]^2-1}.
\label{mobility}
\end{equation}
The resistance rises with field although $\rho_{xx}$ does not; this is a geometric magnetoresistance.

In SI units $n=10^{17}$ m$^{-2}$ and $\mu=0.2$ m$^2$/Vs, so $\mu B=1.8$. Then
\begin{align}
\rho_{xx}&=\frac1{ne\mu}=312.1\ \Omega,\qquad
\rho_{xy}=1.8\,\rho_{xx}=561.7\ \Omega,\\
R&=312.1\ \Omega\times\sqrt{1+1.8^2}=312.1\ \Omega\times2.059=642.6\ \Omega .
\end{align}
The finite-element value for the same sheet is $642.6\ \Omega$. Rectangles with $\ell/w=2$ and $1/2$ give $969.8\ \Omega$ and $425.8\ \Omega$. The root of their product is $642.6\ \Omega$, in accord with (\ref{rectangle}), while each alone is far from it. Doubling $\rho_{yy}$ in the square, with $\rho_{xx}$ and $\rho_{xy}$ held fixed, gives about $562\ \Omega$, which is $13\,\%$ below (\ref{result}).

A current of $0.1$ mA needs $64.3$ mV, a mean field of $6.4$ V/cm, and dissipates $6.4$ $\mu$W. At distances of $1$ $\mu$m or more from the corners the largest field is $103$ V/cm. That is far below the breakdown field of gallium nitride, which is of the order of MV/cm. Closer in, the ideal field keeps growing as in (\ref{corner}), but the local law (\ref{law}) ceases to be reliable at distances of about the electron mean free path, roughly $0.1$ $\mu$m here. At that distance the computed field is still below $1$ kV/cm.

\subsection*{(i) Find how contact resistance enters in a magnetic field}

\textit{Let each electrode have a contact resistance $r_c$, in ohms times width. Decide whether the two contacts add their zero-field resistance $2r_c/L$ at $9$ T.}

\textbf{Solution.} The sheet potential is now $V-r_cJ_x$ at $x=0$ and $r_cJ_x$ at $x=L$. Compare this problem with one that has ideal electrodes and resistivity $\rho^T$, marked by a tilde. The local laws give $\mathbf E\cdot\tilde{\mathbf J}=\tilde{\mathbf J}^T\rho\mathbf J=\tilde{\mathbf E}\cdot\mathbf J$. Integrating both products over the square, as in (\ref{unique}), yields
\begin{equation}
V\tilde I-r_c\sum_{x=0,L}\int_0^LJ_x\tilde J_x\,dy=\tilde VI .
\end{equation}
Divide by $I\tilde I$. By (\ref{result}) $\tilde V/\tilde I=\kappa$, the ideal resistance, so the rise due to the contacts is
\begin{equation}
\delta R=\frac{r_c}{I\tilde I}\sum_{x=0,L}\int_0^LJ_x\tilde J_x\,dy .
\label{rise}
\end{equation}

At leading order in $r_c$ the ideal current may be used for $J_x$. By (\ref{solution}) the two ideal fields are $C\,h^{-\theta/\pi}$ and $\tilde C\,h^{\theta/\pi}$, whose product is constant. On an electrode $E_y=0$ and $J_x=\rho_{xx}E_x/\Delta$, so $J_x\tilde J_x=p$ is constant there: where one current crowds, the other is thin. Each integral is $Lp$. The Cauchy--Schwarz inequality gives
\begin{equation}
I\tilde I=\int_0^LJ_x\,dy\int_0^L\tilde J_x\,dy
\ge\left(\int_0^L\sqrt{J_x\tilde J_x}\,dy\right)^{2}=L^2p ,
\end{equation}
and hence $\delta R\le2r_c/L$ at this order. Equality requires $J_x/\tilde J_x$ to be constant along the electrode, which holds for $\theta=0$ and fails for $\theta\ne0$, when $J_x$ grows without bound at one end and $\tilde J_x$ at the other.

This model places the contact resistance on a line at the edge of the sheet. In a real planar contact the current enters the metal over a transfer length, which may be comparable with $r_c/\rho_{xx}$, about $1$ $\mu$m for the values below. The contact changes the corner current on the same scale, so the rise computed at $9$ T is an estimate for such a device.

With the rough value $r_c=0.3\ \Omega$ mm, each contact has $3\ \Omega$. The numerical solution with resistive electrodes gives $R(0)=318.1\ \Omega$, a rise of $6.0\ \Omega$, but $R(9\,\mathrm T)=644.3\ \Omega$, a rise of $1.7\ \Omega$. Put into (\ref{mobility}) uncorrected, these data yield $1957$ cm$^2$/Vs, $2\,\%$ below the true value in the model. Subtracting $6\ \Omega$ from both resistances gives about $1983$ cm$^2$/Vs, still slightly low, because it overcorrects the value at $9$ T.

\subsection*{(j) Set the model beside a real device}

\textit{Judge which assumptions matter most for the numbers of part (h).}

\textbf{Solution.} The density, mobility and contact resistance are rough typical values for transistor heterostructures of this kind; $9$ T is a laboratory field. A working transistor usually has a channel much wider than it is long, so the formula applies to a square test structure and not to the transistor itself. Two departures concern the theorem's own assumptions. A length $1\,\%$ too great raises $R$ by $0.56\,\%$, and a $\rho_{yy}$ that exceeds $\rho_{xx}$ by $5\,\%$ lowers it by $0.81\,\%$, the other parameters being fixed in each case. Larger shifts can come from the Drude resistivities. The Fermi energy of $109$ meV (for an effective mass of $0.22$ electron masses and a single occupied subband) is about four times the thermal energy of $26$ meV, so electrons of different energy take part. In a real heterostructure at this density and temperature a fraction of the order of a tenth of the electrons occupies higher subbands. This lowers the Fermi energy somewhat and adds a spread of mobilities that the estimate below leaves out. If their relaxation time is assumed proportional to energy, at fixed density and zero-field mobility, $\rho_{xx}$ at $9$ T becomes $338\ \Omega$ and $\rho_{xy}$ becomes $581\ \Omega$. Then $R=672\ \Omega$, a rise of $4.6\,\%$, and (\ref{mobility}) would return about $2120$ cm$^2$/Vs. The size of this shift depends on the assumed law: a relaxation time proportional to the square root of energy gives a rise of only about $1.2\,\%$, and a constant one gives none. Equation (\ref{result}) still holds with the new resistivities; what fails is their identification with $1/(ne\mu)$ and $B/(ne)$. The temperature of use matters more: if the mobility falls as $T^{-2}$, it is $1125$ cm$^2$/Vs at $400$ K, and $R$ is $790\ \Omega$, $23\,\%$ above its value at $300$ K. Shubnikov--de Haas oscillations are negligible here, since the Landau splitting of $4.7$ meV is well below the thermal energy and their thermal factor is of order $10^{-45}$. Other corrections from Landau quantization are not damped by this factor; they depend on the broadening of the levels and are not estimated here.

For a mobility measurement, then, the square needs equal sides, a uniform and isotropic sheet and a contact resistance small compared with $\rho_{xx}$. Even when these hold, the value from (\ref{mobility}) rests on a single relaxation time. The numerical output lists the computed resistances; the mobilities of about $1983$ and $2120$ cm$^2$/Vs follow from them through (\ref{mobility}).

\section*{Numbers as computed}
\begin{verbatim}
Finite-element R against s, in units of rho_xx:
 rho_xy/rho_xx=0.5: R=1.11820 (61 cells), 1.11808 (121 cells), s=1.11803
 rho_xy/rho_xx=1.8: R=2.05958 (61 cells), 2.05924 (121 cells), s=2.05913
 rho_xy/rho_xx=2.5: R=2.69302 (61 cells), 2.69269 (121 cells), s=2.69258
Density 1.0e+13 cm^-2, mobility 2000 cm^2/Vs
Temperature 300 K, field 9.0 T, side 100 um, current 0.1 mA
mobility times field = 1.800
rho_xx = 312.08 ohm, rho_xy = 561.74 ohm
Hall angle = 60.95 deg
R from formula = 642.60 ohm, finite elements = 642.64 ohm
R(9 T)/R(0) from formula = 2.0591
Local duality, largest misfit = 7.5e-04 of V/L
Centre: current at 30.48 deg, field at -30.46 deg
Corner exponent: fitted -0.6770, predicted -0.6772
Rectangle L/W=2: R = 969.83 ohm; L/W=1/2: 425.82 ohm
Root of their product = 642.63 ohm
Square with rho_yy = 2 rho_xx: R = 561.60 ohm
Contact resistance 0.3 ohm mm = 3.00 ohm each
 R(0) with contacts = 318.08 ohm
 R(9 T) with contacts = 644.35 ohm, rise 1.71 ohm
 mobility inferred without correction = 1957 cm^2/Vs
Length 1 % too great: R changes by 0.56 %
rho_yy 5 % above rho_xx: R changes by -0.81 %
Fermi energy (0 K) = 108.8 meV, thermal energy = 25.85 meV
tau proportional to energy: rho_xx = 337.68 ohm, rho_xy = 581.31 ohm
 R = 672.27 ohm, change 4.62 %
At 400 K: mobility 1125 cm^2/Vs, rho_xx = 554.80 ohm, R = 789.53 ohm
Effective mass 0.22 m_e, Landau splitting = 4.74 meV
Thermal factor of quantum oscillations = 3.5e-45
Voltage = 64.26 mV, mean field = 6.43 V/cm
Largest field 1 um or more from a corner = 103 V/cm
Dissipated power = 6.43 uW
\end{verbatim}
